# Solvent uptake in a swelling porous film from index and thickness: test program

```python
# Result under test: solvent uptake of a film whose thickness changes.
#   v = [d*B(n) - d0*B(n0)] / B(ns),   B(n) = (n^2 - 1)/(n^2 + 2)
# v: adsorbed liquid-equivalent volume per area (nm); d0, n0: dry thickness
# and index; d, n: loaded thickness and index; ns: index of liquid solvent.
# With the true n, setting d = d0 misses B(n)*(d - d0)/B(ns).
# If n is refitted from fringes at fixed d0, the error can change sign.
# Dipole arrays use polarizability volumes and a lattice spacing of one.
import numpy as np
from scipy.special import erfc
from scipy.optimize import brentq, least_squares, minimize_scalar


def lorentz(n):
    return (n**2 - 1) / (n**2 + 2)


def uptake(n, d, n_dry, d_dry, n_solvent):
    return (d * lorentz(n) - d_dry * lorentz(n_dry)) / lorentz(n_solvent)


def dipole_matrix(shape, stretch=1.0):
    """Periodic dipole interaction, macroscopic field excluded (Ewald)."""
    shape = np.array(shape)
    sites = np.array(list(np.ndindex(*shape)))
    spacing = np.array([1.0, 1.0, stretch])
    box = shape * spacing
    wrapped = ((sites + shape // 2) % shape - shape // 2) * spacing
    kappa = 5.0 / box.min()
    images = (np.array(list(np.ndindex(3, 3, 3))) - 1) * box
    vec = wrapped[:, None, :] + images[None, :, :]
    r = np.linalg.norm(vec, axis=2)
    at_origin = r < 1e-12
    r[at_origin] = 1.0
    gauss = 2 * kappa / np.sqrt(np.pi) * np.exp(-(kappa * r)**2)
    b = erfc(kappa * r) / r**3 + gauss / r**2
    c = 3 * erfc(kappa * r) / r**5 + gauss * (2 * kappa**2 + 3 / r**2) / r**2
    b[at_origin] = 0.0
    c[at_origin] = 0.0
    tensor = np.einsum('rm,rma,rmb->rab', c, vec, vec)
    tensor -= b.sum(axis=1)[:, None, None] * np.eye(3)
    m = np.array(list(np.ndindex(19, 19, 19))) - 9
    m = m[np.any(m != 0, axis=1)]
    g = 2 * np.pi * m / box
    g2 = (g**2).sum(axis=1)
    weight = 4 * np.pi / box.prod() * np.exp(-g2 / (4 * kappa**2)) / g2
    gg = (weight[:, None, None] * g[:, :, None] * g[:, None, :]).reshape(-1, 9)
    tensor -= (np.cos(wrapped @ g.T) @ gg).reshape(-1, 3, 3)
    tensor[0] += 4 * kappa**3 / (3 * np.sqrt(np.pi)) * np.eye(3)
    diff = (sites[:, None, :] - sites[None, :, :]) % shape
    index = (diff[..., 0] * shape[1] + diff[..., 1]) * shape[2] + diff[..., 2]
    size = 3 * len(sites)
    return tensor[index].transpose(0, 2, 1, 3).reshape(size, size)


def array_permittivity(matrix, alpha, volume):
    a = np.repeat(alpha, 3)
    field = np.tile(np.eye(3), (len(alpha), 1))
    p = np.linalg.solve(np.eye(len(a)) - a[:, None] * matrix,
                        a[:, None] * field)
    polarization = p.reshape(-1, 3, 3).sum(axis=0) / volume
    return 1 + 4 * np.pi * np.diag(polarization)


# Rough values: porous organosilicate film with a soft skeleton (3% swelling
# is too much for a stiff one), toluene, silicon wafer
d_dry, d_wet = 200.0, 206.0
n_dry, n_wet = 1.300, 1.455
n_solvent, n_skeleton = 1.49, 1.45
B_dry, B_wet = lorentz(n_dry), lorentz(n_wet)
B_solvent, B_skeleton = lorentz(n_solvent), lorentz(n_skeleton)
v_true = uptake(n_wet, d_wet, n_dry, d_dry, n_solvent)
v_fixed = uptake(n_wet, d_dry, n_dry, d_dry, n_solvent)
skeleton_volume = d_dry * B_dry / B_skeleton
void_dry = d_dry - skeleton_volume
void_wet = d_wet - skeleton_volume
assert 0 < v_true < void_wet

# Test of the local-field relation on a filled cubic lattice
alpha_skeleton = 3 * B_skeleton / (4 * np.pi)
alpha_solvent = 3 * B_solvent / (4 * np.pi)
matrix_dry = dipole_matrix((6, 6, 6))
matrix_wet = dipole_matrix((6, 6, 7))
for matrix, count in ((matrix_dry, 216), (matrix_wet, 252)):
    eps = array_permittivity(matrix, np.full(count, alpha_solvent), count)
    assert np.allclose((eps - 1) / (eps + 2), B_solvent, atol=1e-6)

# Known solvent count in random mixtures; one added layer is the swelling
rng = np.random.default_rng(7)
n_host, n_guest = 150, 98
recovered, recovered_fixed = [], []
for trial in range(8):
    dry = np.zeros(216)
    dry[:n_host] = alpha_skeleton
    wet = np.zeros(252)
    wet[:n_host] = alpha_skeleton
    wet[n_host:n_host + n_guest] = alpha_solvent
    rng.shuffle(dry)
    rng.shuffle(wet)
    index_dry = np.sqrt(array_permittivity(matrix_dry, dry, 216)[:2].mean())
    index_wet = np.sqrt(array_permittivity(matrix_wet, wet, 252)[:2].mean())
    recovered.append(uptake(index_wet, 7, index_dry, 6, n_solvent))
    recovered_fixed.append(uptake(index_wet, 6, index_dry, 6, n_solvent))
known = n_guest / 36
lattice_v, lattice_fixed = np.mean(recovered), np.mean(recovered_fixed)
# five percent allows for the systematic shift that uneven local fields cause
assert abs(lattice_v / known - 1) < 0.05
assert lattice_fixed / known < 0.8


# Normal-incidence reflectance: the minimum fixes optical thickness
def reflectance(wavelength, n, d, n_sub=3.5):
    r1, r2 = (1 - n) / (1 + n), (n - n_sub) / (n + n_sub)
    phase = np.exp(4j * np.pi * n * d / wavelength)
    return abs((r1 + r2 * phase) / (1 + r1 * r2 * phase))**2


fringe = minimize_scalar(reflectance, bounds=(900, 1700), method='bounded',
                         args=(n_wet, d_wet), options={'xatol': 1e-7}).x
n_fringe = fringe / (4 * d_dry)
assert abs(n_fringe - n_wet * d_wet / d_dry) < 1e-5
v_fringe = uptake(n_fringe, d_dry, n_dry, d_dry, n_solvent)
assert v_fixed < v_true < v_fringe


def excess_slope(n, h=1e-5):
    up, down = lorentz(n * np.exp(h)), lorentz(n * np.exp(-h))
    return (np.log(up) - np.log(down)) / (2 * h) - 1


n_reversal = brentq(excess_slope, 1.2, 4.0)
assert abs(n_reversal - np.sqrt((5 + np.sqrt(33)) / 2)) < 1e-6
high = 2.8
assert lorentz(high * 1.03) < 1.03 * lorentz(high)

# Ellipsometry: film on absorbing silicon, three angles, one wavelength
wavelength = 633.0
angles = np.radians([65.0, 70.0, 75.0])
n_silicon = 3.88 + 0.02j


def ellipsometry(n, d):
    s = np.sin(angles)
    c0 = np.cos(angles)
    c1 = np.sqrt(1 - (s / n)**2 + 0j)
    c2 = np.sqrt(1 - (s / n_silicon)**2)
    phase = np.exp(4j * np.pi * n * d * c1 / wavelength)
    p1 = (n * c0 - c1) / (n * c0 + c1)
    p2 = (n_silicon * c1 - n * c2) / (n_silicon * c1 + n * c2)
    s1 = (c0 - n * c1) / (c0 + n * c1)
    s2 = (n * c1 - n_silicon * c2) / (n * c1 + n_silicon * c2)
    rp = (p1 + p2 * phase) / (1 + p1 * p2 * phase)
    rs = (s1 + s2 * phase) / (1 + s1 * s2 * phase)
    total = abs(rp)**2 + abs(rs)**2
    cross = 2 * rp * np.conj(rs) / total
    return np.concatenate([(abs(rs)**2 - abs(rp)**2) / total,
                           cross.real, cross.imag])


data = ellipsometry(n_wet, d_wet)


def rms(n, d):
    return np.sqrt(np.mean((ellipsometry(n, d) - data)**2))


start = min(((n, d) for n in np.linspace(1.2, 1.7, 26)
             for d in np.linspace(180, 240, 25)), key=lambda x: rms(*x))
fit = least_squares(lambda x: ellipsometry(x[0], 100 * x[1]) - data,
                    [start[0], start[1] / 100],
                    xtol=1e-14, ftol=1e-14, gtol=1e-14)
n_joint, d_joint = fit.x[0], 100 * fit.x[1]
assert abs(n_joint - n_wet) < 1e-5 and abs(d_joint - d_wet) < 1e-3
v_joint = uptake(n_joint, d_joint, n_dry, d_dry, n_solvent)
coarse = min(np.linspace(1.2, 1.8, 301), key=lambda n: rms(n, d_dry))
n_frozen = minimize_scalar(lambda n: rms(n, d_dry), method='bounded',
                           bounds=(coarse - 0.004, coarse + 0.004)).x
v_frozen = uptake(n_frozen, d_dry, n_dry, d_dry, n_solvent)
rms_frozen = rms(n_frozen, d_dry)
assert rms_frozen > 1e-4

# Contraction at partial filling
d_part, n_part = 198.0, 1.360
v_part = uptake(n_part, d_part, n_dry, d_dry, n_solvent)
v_part_fixed = uptake(n_part, d_dry, n_dry, d_dry, n_solvent)
assert v_part_fixed > v_part


# Neglected effects: Bruggeman mixing for the same indices and thicknesses;
# its uptake also depends on the assumed skeleton index
def bruggeman(fractions, indices, n):
    return sum(f * (k**2 - n**2) / (k**2 + 2 * n**2)
               for f, k in zip(fractions, indices))


f_dry = brentq(lambda f: bruggeman((f, 1 - f), (n_skeleton, 1), n_dry), 0, 1)
f_wet = f_dry * d_dry / d_wet
g_wet = brentq(lambda g: bruggeman((f_wet, g, 1 - f_wet - g),
                                   (n_skeleton, n_solvent, 1), n_wet),
               0, 1 - f_wet)
v_bruggeman = g_wet * d_wet

dv_index = uptake(n_wet + 0.001, d_wet, n_dry, d_dry, n_solvent) - v_true
dv_thick = uptake(n_wet, d_wet + 0.1, n_dry, d_dry, n_solvent) - v_true
slope_T, warming = -5e-4, 5.0
dv_warm = uptake(n_wet, d_wet, n_dry, d_dry,
                 n_solvent + slope_T * warming) - v_true
outer_layer = 0.5

# Local-field anisotropy of a simple cubic lattice stretched along a cube edge;
# other lattices, directions and disordered films give other shifts
stretch = d_wet / d_dry
alpha_mean = 3 * B_wet * stretch / (4 * np.pi)
eps_stretched = array_permittivity(dipole_matrix((1, 1, 1), stretch),
                                   np.array([alpha_mean]), stretch)
n_plane, n_normal = np.sqrt(eps_stretched[0]), np.sqrt(eps_stretched[2])
dv_aniso = uptake(n_plane, d_wet, n_dry, d_dry, n_solvent) - v_true

print(f"Dry thickness: {d_dry:.1f} nm; dry index: {n_dry:.3f}")
print(f"Wet thickness: {d_wet:.1f} nm; wet index: {n_wet:.3f}")
print(f"Solvent index: {n_solvent:.3f}; skeleton index: {n_skeleton:.3f}")
print(f"Swelling: {100 * (d_wet / d_dry - 1):.2f} %")
print(f"B dry: {B_dry:.5f}; B wet: {B_wet:.5f}")
print(f"B solvent: {B_solvent:.5f}; B skeleton: {B_skeleton:.5f}")
print(f"Dry product d0*B0: {d_dry * B_dry:.3f} nm")
print(f"Wet product d*B: {d_wet * B_wet:.3f} nm")
print(f"True uptake: {v_true:.2f} nm")
print(f"True uptake, converted: {v_true * 0.1:.3f} nL/cm2")
print(f"Fixed thickness, true index: {v_fixed:.2f} nm")
print(f"Missing uptake: {v_true - v_fixed:.2f} nm")
print(f"Relative underestimate: {100 * (1 - v_fixed / v_true):.2f} %")
print(f"Skeleton volume per area: {skeleton_volume:.2f} nm")
print(f"Void volume per area, dry: {void_dry:.2f} nm")
print(f"Void volume per area, wet: {void_wet:.2f} nm")
print(f"Filled part of wet void: {100 * v_true / void_wet:.1f} %")
print(f"Wet reflectance minimum: {fringe:.2f} nm wavelength")
print(f"Fringe index at fixed d0: {n_fringe:.5f}")
print(f"Fringe-fit uptake at fixed d0: {v_fringe:.2f} nm")
print(f"Fringe-fit error: {100 * (v_fringe / v_true - 1):+.2f} %")
print(f"Index where fringe error reverses, small swelling: {n_reversal:.4f}")
print(f"Ellipsometry wavelength: {wavelength:.0f} nm; angles: 65, 70, 75 deg")
print(f"Joint fit: n = {n_joint:.5f}, d = {d_joint:.3f} nm")
print(f"Joint-fit uptake: {v_joint:.2f} nm")
print(f"Frozen-thickness ellipsometric index: {n_frozen:.5f}")
print(f"Frozen-thickness ellipsometric uptake: {v_frozen:.2f} nm")
print(f"Frozen-fit error: {100 * (v_frozen / v_true - 1):+.2f} %")
print(f"Frozen-fit rms residual: {rms_frozen:.5f} (dimensionless)")
print(f"Contracting film: d = {d_part:.1f} nm, n = {n_part:.3f}")
print(f"Contracting film, true uptake: {v_part:.2f} nm")
print(f"Contracting film, fixed-d uptake: {v_part_fixed:.2f} nm")
print(f"Dipole array, known uptake: {known:.3f} layers")
print(f"Dipole array, recovered uptake: {lattice_v:.3f} layers")
print(f"Dipole array, fixed-d uptake: {lattice_fixed:.3f} layers")
print(f"Bruggeman uptake: {v_bruggeman:.2f} nm")
print(f"Bruggeman minus Lorentz-Lorenz: {v_bruggeman - v_true:+.2f} nm")
print(f"Uptake shift for wet index +0.001: {dv_index:+.3f} nm")
print(f"Uptake shift for wet thickness +0.1 nm: {dv_thick:+.3f} nm")
print(f"Rough solvent index slope: {slope_T:.1e} per K")
print(f"Uptake shift for solvent {warming:.0f} K warmer: {dv_warm:+.3f} nm")
print(f"Rough outer liquid layer: {outer_layer:.1f} nm")
print(f"Outer layer / uptake: {100 * outer_layer / v_true:.2f} %")
print(f"Stretched lattice index, in plane: {n_plane:.5f}")
print(f"Stretched lattice index, normal: {n_normal:.5f}")
print(f"Uptake shift from in-plane index of this lattice: {dv_aniso:+.2f} nm")
print("PASS")
```

It prints:

```
Dry thickness: 200.0 nm; dry index: 1.300
Wet thickness: 206.0 nm; wet index: 1.455
Solvent index: 1.490; skeleton index: 1.450
Swelling: 3.00 %
B dry: 0.18699; B wet: 0.27132
B solvent: 0.28912; B skeleton: 0.26874
Dry product d0*B0: 37.398 nm
Wet product d*B: 55.892 nm
True uptake: 63.96 nm
True uptake, converted: 6.396 nL/cm2
Fixed thickness, true index: 58.33 nm
Missing uptake: 5.63 nm
Relative underestimate: 8.80 %
Skeleton volume per area: 139.16 nm
Void volume per area, dry: 60.84 nm
Void volume per area, wet: 66.84 nm
Filled part of wet void: 95.7 %
Wet reflectance minimum: 1198.92 nm wavelength
Fringe index at fixed d0: 1.49865
Fringe-fit uptake at fixed d0: 73.64 nm
Fringe-fit error: +15.13 %
Index where fringe error reverses, small swelling: 2.3178
Ellipsometry wavelength: 633 nm; angles: 65, 70, 75 deg
Joint fit: n = 1.45500, d = 206.000 nm
Joint-fit uptake: 63.96 nm
Frozen-thickness ellipsometric index: 1.47915
Frozen-thickness ellipsometric uptake: 66.86 nm
Frozen-fit error: +4.53 %
Frozen-fit rms residual: 0.01050 (dimensionless)
Contracting film: d = 198.0 nm, n = 1.360
Contracting film, true uptake: 21.79 nm
Contracting film, fixed-d uptake: 23.32 nm
Dipole array, known uptake: 2.722 layers
Dipole array, recovered uptake: 2.675 layers
Dipole array, fixed-d uptake: 1.732 layers
Bruggeman uptake: 67.08 nm
Bruggeman minus Lorentz-Lorenz: +3.12 nm
Uptake shift for wet index +0.001: +0.367 nm
Uptake shift for wet thickness +0.1 nm: +0.094 nm
Rough solvent index slope: -5.0e-04 per K
Uptake shift for solvent 5 K warmer: +0.279 nm
Rough outer liquid layer: 0.5 nm
Outer layer / uptake: 0.78 %
Stretched lattice index, in plane: 1.46144
Stretched lattice index, normal: 1.44266
Uptake shift from in-plane index of this lattice: +2.36 nm
PASS
```
